# Why a saturated aminosilane pulse leaves OH groups behind

## Problem

A model SiO₂ surface carries long parallel rows of OH groups. A bidentate aminosilane, with the mass of bis(diethylamino)silane, reacts with two neighbouring OH groups of one row in a single step:

$$2\,\mathrm{SiOH} + \mathrm{SiH_2(NEt_2)_2} \rightarrow (\mathrm{SiO})_2\mathrm{SiH_2} + 2\,\mathrm{HNEt_2}$$

Here Et is C₂H₅. The attached fragment neither moves nor leaves, the amine leaves the surface, and the rows do not influence each other.

| Quantity | Value |
|---|---|
| OH spacing along a row, $a$ (assumed) | 0.30 nm |
| Distance between rows, $b$ (assumed) | 0.80 nm |
| Reaction probability per impact on a free pair, $s$ (assumed) | 0.0001 |
| Molecular mass, $m$ | 174.4 amu |
| Precursor pressure, $p$ | 10 Pa |
| Temperature, $T$ | 500 K |

Each neighbouring pair owns a cell of area $ab$. All OH groups are free at $t=0$. The coverage $\theta$ is the fraction of OH groups consumed.

1. Find $\theta(t)$ and its jamming limit $\theta_J$.
2. Find the densities of attached Si and stranded OH at jamming.
3. Find the pulse time that reaches a fraction 0.99 of $\theta_J$.
4. Let molecules land anywhere on a continuous line or plane instead. Find the jamming limit for equal segments on a line, and the late-time law for segments and for equal discs. The jamming coverage of discs is given as the numerical value 0.547.

## Solution

### Step 1: Follow empty runs

**Predict:** would the free fraction $1-\theta$ alone tell you how fast molecules attach?

Not for an arbitrary arrangement of the free groups. A molecule needs two free neighbours, so follow $P_n(t)$, the probability that $n$ chosen consecutive OH groups are all free. Then $\theta = 1-P_1$.

Let $k$ be the attachment rate at a free pair. An empty run of $n$ sites is destroyed in two ways:

- A molecule lands on one of the $n-1$ pairs inside it.
- A molecule lands across one of its two ends, which requires $n+1$ free sites.

Therefore

$$\frac{dP_n}{dt} = -k\left[(n-1)P_n + 2P_{n+1}\right],\qquad P_n(0)=1 .$$

**Predict:** what factor would remove the term $(n-1)P_n$?

Try $P_n = e^{-(n-1)kt}\,\varphi(t)$. The inside term cancels, and every $n$ gives the same equation:

$$\frac{d\varphi}{dt} = -2k\,e^{-kt}\varphi \quad\Rightarrow\quad \varphi = \exp\left[-2\left(1-e^{-kt}\right)\right].$$

This is the sole solution with probabilities between 0 and 1. Multiply the difference of two such solutions by $e^{(n-1)kt}$ and integrate its equation $m'$ times. The result is bounded by $e^{(n-1)kt}\,(2e^{kt})^{m'}/m'!$, which vanishes as $m'\to\infty$.

With $n=1$,

$$\boxed{\theta(t) = 1-\exp\left[-2\left(1-e^{-kt}\right)\right]},\qquad \theta_J = 1-e^{-2}.$$

Thus $\theta_J =$ 0.865. At the same time $P_2\to 0$: free OH groups remain, but no two are neighbours. A longer pulse cannot fill them.

### Step 2: Convert to densities

**Predict:** should the Si density be $\theta_J/(ab)$?

It is half of that, because each Si consumes two OH groups. The OH density is $1/(ab) =$ 4.17 nm⁻², so

- attached Si: $\theta_J/(2ab) =$ 1.80 nm⁻²;
- stranded OH: $e^{-2}/(ab) =$ 0.564 nm⁻².

Perfect pairing would attach $1/(2ab) =$ 2.08 nm⁻² of Si.

### Step 3: Time the pulse

For an ideal gas in equilibrium at $T$, the impact flux is

$$\Phi = \frac{p}{\sqrt{2\pi m k_B T}} .$$

The data give $\Phi =$ 8.92 × 10⁴ nm⁻² s⁻¹. Multiply by the cell area $ab =$ 0.240 nm² and by $s$:

$k = s\,ab\,\Phi =$ 2.14 s⁻¹.

**Predict:** which exponential do you undo first?

Set $\theta(t)=f\theta_J$ with $f=$ 0.99. Undo the outer exponential, then the inner one:

$$t_f = -\frac{1}{k}\ln\left[1+\tfrac12\ln(1-f\theta_J)\right].$$

Hence $t_f =$ 1.62 s.

For large $kt$, expanding $\theta(t)$ gives $\theta_J-\theta \simeq 2e^{-2}e^{-kt}$. Each further halving of this late deficit costs the same extra time, $\ln 2/k =$ 0.324 s.

### Step 4: Remove the lattice

**Segments on a line.** Measure length in segment lengths $\ell$. Let $K$ be the landing-attempt rate per unit length, and set $\tau=K\ell t$. Let $P(x,\tau)$ be the probability that an interval of length $x\ge1$ is empty. Inside landings and end-crossing landings now give

$$\frac{\partial P}{\partial\tau} = -(x-1)P(x,\tau)-2\int_x^{x+1}P(y,\tau)\,dy,\qquad P(x,0)=1.$$

**Predict:** which earlier trial form carries over?

Put $P=e^{-(x-1)\tau}G(\tau)$. Then $G'=-2G\,(1-e^{-\tau})/\tau$ and $G(0)=1$. A segment needs an empty unit interval and covers unit length, so $d\theta/d\tau=P(1,\tau)=G(\tau)$. Integration gives

$$\theta_J^{\text{line}}=\int_0^\infty \exp\left[-2\int_0^\tau\frac{1-e^{-v}}{v}\,dv\right]d\tau .$$

Its value is 0.7476. For large $\tau$ the inner integral approaches $\ln\tau+\gamma$, where $\gamma$ is Euler's constant. Thus $G\simeq e^{-2\gamma}/\tau^2$, and the remaining deficit is $e^{-2\gamma}/\tau$. It decays as $t^{-1}$, not exponentially.

**Discs on a plane.** Late in the process, take the free surface to consist of isolated targets: small regions where the centre of one more disc can land. Treat discs as the case $d=2$ of equal spheres in $d$ dimensions, with these premises:

- a target of linear size $h$ has volume $ch^d$, with constant $c$;
- the number density of targets per unit $h$ tends to a nonzero constant $n_0$ as $h\to0$;
- each target accepts one sphere.

**Predict:** which targets survive longest?

The smallest do, because they are hit least often. With $K$ now the attempt rate per unit volume, a target survives with probability $e^{-Kch^dt}$. The number density left is

$$n_0\int_0^\infty e^{-Kch^dt}\,dh = n_0\,\Gamma\left(1+\tfrac1d\right)(Kct)^{-1/d}.$$

The coverage deficit is proportional to this number, so it decays as $t^{-1/d}$. For $d=1$ this reproduces the $t^{-1}$ law of segments; for discs it gives $t^{-1/2}$. Halving a late deficit therefore requires doubling the total time for segments and quadrupling it for discs.

### Results side by side

The densest packing of equal discs covers $\pi/(2\sqrt3)$ of the plane.

| Model | Jamming coverage | Close packing | Late deficit |
|---|---|---|---|
| Pairs on an OH row | 0.865 | 1 | $\propto e^{-kt}$ |
| Segments on a line | 0.7476 | 1 | $\propto t^{-1}$ |
| Discs on a plane | 0.547 | 0.907 | $\propto t^{-1/2}$ |

All three models jam below close packing. On the model OH rows, the aminosilane pulse saturates with a fraction $e^{-2} =$ 0.135 of the OH groups isolated and unreacted.